# Zero-Temperature Quantum Capacitance of a Single-Subband GaAs Electron Gas

## Problem

Electrons in a GaAs layer are confined to a plane and occupy one subband. The band is parabolic and isotropic in the plane, with effective mass $m=0.067\,m_e$, where $m_e$ is the free-electron mass. There is one valley and twofold spin degeneracy. Treat the electrons as an ideal gas, without magnetic field or disorder.

**(a)** Derive the quantum capacitance per area at zero temperature and evaluate it in microfarads per square centimetre. State when the result ceases to hold.

**(b)** The sheet density is $n=3.00\times10^{11}\ \mathrm{cm^{-2}}$. Find how the quantum capacitance at this density changes with temperature, and evaluate the change at 4.2, 77 and 300 K.

**(c)** A metal gate lies 20.0 nm from the electron sheet, across a barrier of relative permittivity 12.0. At zero temperature, find the capacitance measured between gate and sheet, and the gate voltage above threshold that holds the density of part (b). How accurately must the capacitance be measured if the quantum capacitance is to be extracted from it?

The thickness, permittivity and density are chosen model parameters.

## Solution

### (a) From counting states to a capacitance

Let $\mu$ be the chemical potential measured from the bottom of the subband. Adding electrons to the sheet raises $\mu$, because the lowest states are already full. This costs energy even if the electrostatic potential of the sheet is held fixed. With $e>0$, the stored charge per area has magnitude $en$, and a change $d\mu$ corresponds to a voltage $d\mu/e$. The quantum capacitance per area is the ratio of the two changes:

$$
C_q=\frac{d(en)}{d(\mu/e)}=e^2\frac{dn}{d\mu}.
$$

The electron charge is $-e$, but both the charge and the voltage are taken here as magnitudes that grow with filling, so $C_q$ is positive for the ideal gas.

To find $n(\mu)$, put the electrons in a square of side $L$ with periodic boundary conditions. The allowed wavevectors are

$$
\mathbf k=\frac{2\pi}{L}(n_x,n_y),\qquad n_x,n_y\ \text{integers},
$$

so each orbital state takes up an area $(2\pi/L)^2$ of the wavevector plane. At zero temperature the filled states form a disc of radius $k_F$. With two spin states per orbital, the number of electrons in a large square is

$$
N=2\,\frac{\pi k_F^2}{(2\pi/L)^2}=\frac{k_F^2L^2}{2\pi},
\qquad
n=\frac{N}{L^2}=\frac{k_F^2}{2\pi}.
$$

The disc cuts through some cells at its rim. Their number grows as $k_FL$, while the number inside grows as $(k_FL)^2$, so the relative error of replacing the count by an area vanishes for a large square.

At zero temperature $\mu$ equals the Fermi energy $E_F$, the energy of the highest filled state:

$$
\mu=E_F=\frac{\hbar^2k_F^2}{2m}.
$$

Solving for the wavevector gives $k_F^2=2m\mu/\hbar^2$. Inserting this in the density,

$$
n=\frac{1}{2\pi}\,\frac{2m\mu}{\hbar^2}=\frac{m}{\pi\hbar^2}\,\mu .
$$

The density of states per area, $D=dn/d\mu$, is therefore constant, and

$$
D=\frac{m}{\pi\hbar^2},\qquad
C_q=e^2D=\frac{e^2m}{\pi\hbar^2}.
$$

The density has dropped out for a geometric reason. A ring of radius $k$ and width $dk$ has area $2\pi k\,dk$, and it spans an energy $dE=\hbar^2k\,dk/m$. Both are proportional to $k$, so the number of states per energy interval is the same at every filling.

**Numerical value.** The mass is $m=6.1033\times10^{-32}$ kg. With $\hbar=1.054572\times10^{-34}$ J s,

$$
D=\frac{6.1033\times10^{-32}}{\pi(1.054572\times10^{-34})^2}
=1.7469\times10^{36}\ \mathrm{J^{-1}\,m^{-2}} .
$$

With $e=1.602177\times10^{-19}$ C,

$$
C_q=(1.602177\times10^{-19})^2(1.7469\times10^{36})
=0.04484\ \mathrm{F/m^2}.
$$

Since $1\ \mathrm{F/m^2}=10^6\ \mathrm{\mu F}/10^4\ \mathrm{cm^2}=100\ \mathrm{\mu F/cm^2}$,

$$
C_q=4.484\ \mathrm{\mu F/cm^2}\approx4.5\ \mathrm{\mu F/cm^2}.
$$

The mass is given to two significant figures, so two figures are also what the answer deserves. Further figures are carried below only to limit rounding in later steps.

In the units used for sheet densities, $D=2.7988\times10^{10}\ \mathrm{cm^{-2}\,meV^{-1}}$. A finite square shows where this number comes from. For $L=20\ \mathrm{\mu m}$, the area is $4\times10^{-6}\ \mathrm{cm^2}$. Listing the integer pairs $(n_x,n_y)$ by computer and counting two spins for each gives 1,007,608 states between 5 and 14 meV. Dividing by the area and by the 9 meV window,

$$
\frac{1\,007\,608}{(4\times10^{-6})(9)}
=2.799\times10^{10}\ \mathrm{cm^{-2}\,meV^{-1}}.
$$

**Range of validity.** The formula requires the Fermi level to lie inside the first subband and below the second.

- If the first subband is empty and $\mu<0$, then $n=0$ and $C_q=0$. At $\mu=0$ the density has a kink, and its derivative is undefined.
- If a second subband of the same mass starts at a fixed energy $\Delta$ above the first and $\mu>\Delta$, then $n=D\mu+D(\mu-\Delta)$. Differentiation gives $dn/d\mu=2D$, so the quantum capacitance doubles.
- Interactions change the result even within one subband. Exchange keeps electrons of parallel spin apart and lowers their repulsion energy. For an unpolarized sheet of zero thickness, to first order in the unscreened Coulomb interaction, the only length available is $1/k_F\propto n^{-1/2}$. The exchange energy per electron is therefore $-b\sqrt n$ with $b>0$, and per area it is $-bn^{3/2}$. The chemical potential is the first derivative of the energy per area with respect to $n$, so $d\mu/dn$ is the second derivative:

$$
\frac{d\mu}{dn}=\frac1D-\frac{3b}{4\sqrt n}.
$$

The correction grows as the density falls. At this order it can cancel the ideal term and make $d\mu/dn$ negative. The value 4.5 µF/cm² is thus the ideal-gas value, and a real sample can depart from it strongly. Evaluating the exchange integral for this sheet gives a correction to $d\mu/dn$ that is a fraction $C_q/(2\pi\varepsilon k_F)$ of $1/D$, where $\varepsilon$ is the permittivity of the semiconductor. With $\varepsilon=12.9\,\varepsilon_0$ for GaAs, this is already about 46 percent at the density of part (b). A finite thickness softens the Coulomb interaction at short range and lowers the figure: for the ground state of a 10 nm well with infinite walls it is about 31 percent. The results below therefore describe the ideal gas, not a quantitative prediction for a real layer.

### (b) Temperature at fixed density

At temperature $T$ the states are occupied according to the Fermi function. Let $k_B$ be the Boltzmann constant. If higher subbands remain practically empty, which at 300 K requires a layer narrow enough for the subband spacing to be several times $k_BT\approx26$ meV,

$$
n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/k_BT}} .
$$

Multiplying numerator and denominator by $e^{-(E-\mu)/k_BT}$ turns the integrand into a derivative:

$$
\frac{e^{-(E-\mu)/k_BT}}{1+e^{-(E-\mu)/k_BT}}
=-k_BT\,\frac{d}{dE}\ln\!\left[1+e^{-(E-\mu)/k_BT}\right].
$$

The logarithm vanishes at the upper limit. The lower limit gives

$$
n=Dk_BT\ln\!\left(1+e^{\mu/k_BT}\right).
$$

Differentiate with respect to $\mu$ at fixed temperature. The factor $k_BT$ cancels against the $1/k_BT$ from the exponent:

$$
\frac{dn}{d\mu}=D\,\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}} .
$$

The problem specifies the density, not $\mu$. Keep the symbol $E_F=n/D$ for the Fermi energy that this density has at zero temperature. The expression for $n$ then gives

$$
1+e^{\mu/k_BT}=e^{E_F/k_BT},
\qquad
e^{\mu/k_BT}=e^{E_F/k_BT}-1 .
$$

Substituting both,

$$
\frac{C_q(T)}{C_q(0)}
=\frac{e^{E_F/k_BT}-1}{e^{E_F/k_BT}}
=1-e^{-E_F/k_BT}.
$$

For the given density,

$$
E_F=\frac{3.00\times10^{11}}{2.7988\times10^{10}}\ \mathrm{meV}
=10.72\ \mathrm{meV}.
$$

The three temperatures give:

- At 4.2 K, $k_BT=0.362$ meV and $E_F/k_BT\approx29.6$. The ratio differs from one by about $10^{-13}$, so the zero-temperature value applies.
- At 77 K, $k_BT=6.635$ meV and $E_F/k_BT=1.616$. The ratio is $1-e^{-1.616}=0.801$, and $C_q=0.801\times4.484=3.59\ \mathrm{\mu F/cm^2}$.
- At 300 K, $k_BT=25.852$ meV and $E_F/k_BT=0.415$. The ratio is $1-e^{-0.415}=0.34$, and $C_q\approx1.5\ \mathrm{\mu F/cm^2}$.

When $k_BT\ll E_F$, the correction is exponentially small. The density of states is constant around the Fermi level, so electrons lifted above it balance the empty states left below it. The imbalance comes from the subband bottom, where the Fermi function has not quite reached one.

In the opposite limit, $k_BT\gg E_F$, the expansion $1-e^{-x}\approx x$ gives

$$
C_q(T)\approx e^2D\,\frac{E_F}{k_BT}=\frac{e^2n}{k_BT}.
$$

The mass has disappeared. This is the response of a classical gas, whose density varies as $e^{\mu/k_BT}$. The case at 300 K is on its way to this limit. Its chemical potential is

$$
\mu=k_BT\ln(e^{0.415}-1)\approx25.852\times(-0.67)\ \mathrm{meV}\approx-17\ \mathrm{meV},
$$

below the subband bottom, although the sheet contains the same number of electrons.

### (c) What the gate measures

Assume that the sheet is thin, that its wave function does not shift with gate voltage, and that the voltage changes slowly enough for electrons to enter and leave through a contact. The chemical potential of the metal gate is taken as fixed relative to its local electrostatic potential. The geometric capacitance per area is then

$$
C_g=\frac{\varepsilon_r\varepsilon_0}{d}
=\frac{12.0\,\varepsilon_0}{20.0\ \mathrm{nm}}
=0.5313\ \mathrm{\mu F/cm^2},
$$

where $\varepsilon_r$ is the relative permittivity, $\varepsilon_0$ the vacuum permittivity and $d$ the barrier thickness.

Let $V$ be the gate voltage relative to the electron contact, counted from the threshold at which the subband starts to fill. This choice absorbs constant offsets, such as the difference of work functions. Three terms make up the energy per area.

Filling the subband costs

$$
\int_0^n\frac{n'}{D}\,dn'=\frac{n^2}{2D}.
$$

The field in the barrier stores $(en)^2/(2C_g)$. The voltage source does work $eVn$, which enters with a minus sign. The total is

$$
u(n)=\frac{n^2}{2D}+\frac{e^2n^2}{2C_g}-eVn .
$$

For $V>0$, setting $du/dn=0$ gives

$$
eV=\frac nD+\frac{e^2n}{C_g}.
$$

The second derivative, $1/D+e^2/C_g$, is positive, so this is a minimum. For $V<0$ the stationary point would need a negative density; the minimum is then at $n=0$, and the sheet is empty.

The measured capacitance is $C=d(en)/dV$. Dividing the equilibrium condition by $e$ and differentiating with respect to $en$,

$$
\frac1C=\frac{dV}{d(en)}=\frac1{C_g}+\frac1{e^2D}
=\frac1{C_g}+\frac1{C_q}.
$$

The two capacitances are in series because the same charge must pay both energy costs. Numerically,

$$
C=\frac{C_gC_q}{C_g+C_q}
=\frac{0.5313\times4.484}{0.5313+4.484}\ \mathrm{\mu F/cm^2}
=0.475\ \mathrm{\mu F/cm^2}.
$$

This is 10.6 percent below $C_g$. A larger quantum capacitance would make the reduction smaller: in the limit $C_q\to\infty$, filling costs no kinetic energy and $C\to C_g$.

The same effect can be read as extra barrier thickness:

$$
\frac{\varepsilon_r\varepsilon_0}{C_q}
=d\,\frac{C_g}{C_q}
=20.0\times\frac{0.5313}{4.484}\ \mathrm{nm}
\approx2.37\ \mathrm{nm}.
$$

If the measured capacitance were interpreted as purely geometric, the barrier would appear to be 22.4 nm thick, about 12 percent more than its true thickness.

**Gate voltage.** The charge density is $en=0.04807\ \mathrm{\mu C/cm^2}$. The electrostatic part of the voltage is

$$
\frac{en}{C_g}=\frac{0.04807}{0.5313}\ \mathrm V=90.5\ \mathrm{mV},
$$

and the part that raises the Fermi level is $E_F/e=10.7$ mV. The gate must therefore stand 101.2 mV above threshold. The Fermi-energy part is 10.6 percent of this total, the same fraction as the capacitance reduction. Both equal $C_g/(C_g+C_q)$, since $n$ is linear in $V$ in this model.

**Accuracy of an extraction.** The quantum capacitance follows from $1/C_q=1/C-1/C_g$. For small errors $\delta C$ and $\delta C_g$, differentiation gives

$$
\frac{\delta C_q}{C_q}
=\frac{C_q}{C}\,\frac{\delta C}{C}
-\frac{C_q}{C_g}\,\frac{\delta C_g}{C_g}
=9.4\,\frac{\delta C}{C}-8.4\,\frac{\delta C_g}{C_g}.
$$

To first order, a measured capacitance that is 1 percent too high makes $C_q$ 9.4 percent too high. To obtain $C_q$ within 10 percent, $C$ must be known to about 1 percent even if $C_g$ is known perfectly. An error of 1 percent in barrier thickness matters almost as much, because it changes $C_g$ by about 1 percent. These figures assume an ideal metal gate. A real metal spreads its surface charge over a screening length, about 0.05 to 0.06 nm in a Thomas-Fermi estimate for aluminium or gold. At a permittivity near $\varepsilon_0$, that length corresponds to 0.6 to 0.7 nm of this barrier, a quarter to a third of the 2.37 nm that represents $1/C_q$. The estimate is crude, but it shows that for a real device $C_g$ must be calibrated and cannot be taken from the nominal thickness alone.

A real layer has a finite thickness, and this brings a further correction. Part of the field reaches into the layer, even if the wave function keeps its shape, and the gate field can also reshape the wave function. Measure $d$ to the interface between the barrier and the semiconductor, so that all the electrons lie beyond it and the voltage across $d$ is still $en/C_g$. Let $E_0(n)$ be the energy of the subband bottom relative to the semiconductor band edge at this interface. Its change must be added to the equilibrium condition:

$$
eV=\frac{e^2n}{C_g}+\frac nD+E_0(n)-E_0(0).
$$

Differentiating as before adds $(1/e^2)\,dE_0/dn$ to $1/C$. The term need not be small. A field that reaches a few nanometres into the layer acts much like a few nanometres of extra barrier, whereas $1/C_q$ corresponds to only 2.37 nm. In a layer about 10 nm wide, the term can therefore exceed $1/C_q$. A single capacitance value cannot separate the two; a calculation of the confined state or a further measurement is needed.
